# Acceptor g-Factors under Strong [001] Strain: verification in Python

```python
"""Effective g-factors of acceptor doublets under strong [001] strain.

Hole Hamiltonian: H = D (Jz^2 - 5/4) + g1 muB B.J, with J = 3/2.
Result under test, for g1 muB B << 2|D| and pseudospin 1/2:
  m = +-3/2 doublet: g_parallel = 3 g1, g_perpendicular = 0
  m = +-1/2 doublet: g_parallel = g1,   g_perpendicular = 2 g1
D: strain energy (half the signed doublet gap); g1: isotropic g-factor;
g2: coefficient of the cubic Zeeman term sum_i B_i J_i^3;
eta: in-plane strain imbalance divided by the axial strain.
"""
import numpy as np
from scipy import constants as const


def spin_matrices(j):
    """Jx, Jy, Jz in the basis m = j, j-1, ..., -j."""
    m = np.arange(j, -j - 1, -1)
    raising = np.diag(np.sqrt(j * (j + 1) - m[1:] * (m[1:] + 1)), 1)
    jx = (raising + raising.T) / 2
    jy = (raising - raising.T) / 2j
    return np.array([jx, jy, np.diag(m)], dtype=complex)


def direction(theta, phi=0.0):
    return np.array([np.sin(theta) * np.cos(phi),
                     np.sin(theta) * np.sin(phi), np.cos(theta)])


def along(n, operators):
    return np.einsum('i,ijk->jk', n, operators)


def pair_g(h0, moment, field_energy=1e-4):
    """Splittings of the two lowest level pairs over muB B."""
    e = np.linalg.eigvalsh(h0 + field_energy * moment)
    return np.array([e[1] - e[0], e[3] - e[2]]) / field_energy


J = spin_matrices(1.5)
J3 = np.array([a @ a @ a for a in J])
I4 = np.eye(4)
axial = J[2] @ J[2] - 1.25 * I4
rhombic = (J[0] @ J[0] - J[1] @ J[1]) / 2

# Rough typical inputs for a boron-like acceptor in silicon
g1, g2 = 1.1, 0.03
b_acc = -1.4              # eV, acceptor deformation potential
c_ratio = 0.39            # C12/C11
delta_so = 44.0           # meV, spin-orbit splitting
excited_spacing = 30.0    # meV, ground to lowest odd-parity level
# Chosen conditions
eps_par, B, T = -5e-4, 1.0, 4.0
eta, tilt_deg = 0.02, 1.0

muB = const.physical_constants['Bohr magneton in eV/T'][0] * 1e3
kB = const.physical_constants['Boltzmann constant in eV/K'][0] * 1e3
h_meV_GHz = const.h / const.e * 1e3 * 1e9
eps_zz = -2 * c_ratio * eps_par
D = b_acc * 1e3 * (eps_zz - eps_par)
beta = g1 * muB * B

# Spin algebra and reduction of the strain Hamiltonian
assert np.allclose(J[0] @ J[1] - J[1] @ J[0], 1j * J[2])
strain_h = sum(b_acc * 1e3 * e * (a @ a - 1.25 * I4)
               for e, a in zip((eps_par, eps_par, eps_zz), J))
assert np.allclose(strain_h, D * axial, atol=1e-12)
assert D < 0 and np.argmin(np.diag(strain_h).real) in (0, 3)

# Small-field g-factors from diagonalization, both signs of strain
for d in (-1.3, 0.9):
    for theta in np.linspace(0, np.pi / 2, 7):
        for phi in (0.0, 0.4, 1.3):
            pair = pair_g(d * axial, g1 * along(direction(theta, phi), J))
            g32, g12 = pair if d < 0 else pair[::-1]
            assert abs(g32 - 3 * g1 * abs(np.cos(theta))) < 1e-6
            expected = g1 * np.sqrt(np.cos(theta)**2
                                    + 4 * np.sin(theta)**2)
            assert abs(g12 - expected) < 1e-6

# Second order in field shifts but does not split either doublet
for theta, phi in ((0.3, 0.7), (1.1, 2.0), (np.pi / 2, 0.5)):
    v = along(direction(theta, phi), J)
    p, q = [0, 3], [1, 2]
    c = 0.75 * np.sin(theta)**2
    assert np.allclose(v[np.ix_(p, q)] @ v[np.ix_(q, p)], c * np.eye(2))
    assert np.allclose(v[np.ix_(q, p)] @ v[np.ix_(p, q)], c * np.eye(2))

# Exact transverse levels, including fields that are not weak
for d in (-1.0, 1.0):
    for x in (0.02, 0.3, 1.7):
        e = np.linalg.eigvalsh(d * axial + x * J[0])
        formula = sorted(s * x / 2 + r * np.sqrt(d*d - s * d * x + x*x)
                         for s in (-1, 1) for r in (-1, 1))
        assert np.allclose(e, formula, atol=1e-12)

# Cubic splitting law; next correction is of relative order x^2
x = 0.02
e = np.linalg.eigvalsh(-axial + x * J[0])
cubic = 3 * x**3 / 8
assert abs((e[1] - e[0]) / cubic - 1) < 5 * x**2
assert abs((2 * x - (e[3] - e[2])) / cubic - 1) < 5 * x**2

# Cubic Zeeman term
moment_all = g1 * J + g2 * J3
par = pair_g(D * axial, moment_all[2])
perp = pair_g(D * axial, moment_all[0])
assert np.allclose(par, [3*g1 + 27*g2/4, g1 + g2/4], atol=1e-6)
assert np.allclose(perp, [1.5 * g2, 2*g1 + 5*g2], atol=1e-6)
for phi in (0.3, 0.8, 1.4):
    n = direction(np.pi / 2, phi)
    assert abs(pair_g(D * axial, along(n, moment_all))[0]
               - 1.5 * abs(g2)) < 1e-6

# Unequal in-plane strain: formula is first order in eta
h_eta = D * (axial + eta * rhombic)
exx = eps_par + eta * (eps_zz - eps_par) / 2
eyy = eps_par - eta * (eps_zz - eps_par) / 2
h_direct = sum(b_acc * 1e3 * e_i * (a @ a - 1.25 * I4)
               for e_i, a in zip((exx, eyy, eps_zz), J))
assert np.allclose(h_eta, h_direct, atol=1e-12)
g_eta = [pair_g(h_eta, g1 * J[i])[0] for i in (0, 1)]
for value in g_eta:
    assert abs(value / (1.5 * g1 * eta) - 1) < eta

# Band-edge model with split-off states: L = 1 times S = 1/2
L = np.array([np.kron(a, np.eye(2)) for a in spin_matrices(1)])
S = np.array([np.kron(np.eye(3), a) for a in spin_matrices(0.5)])
LS = sum(a @ b for a, b in zip(L, S))
split_off = (np.eye(6) / 2 - LS) * 2 / 3
orbital_strain = 3 * (L[2] @ L[2] - 2 * np.eye(6) / 3)
gL = (3 * g1 - 2) / 2
moment6 = gL * L + 2 * S


def six_state_g(gap, axis, field_energy=1e-4):
    h0 = D * orbital_strain + gap * split_off
    return pair_g(h0, moment6[axis], field_energy)


# A very large spin-orbit gap must restore the four-state result
assert np.allclose(six_state_g(1e4, 2, 1e-3), [3*g1, g1], atol=2e-3)
assert np.allclose(six_state_g(1e4, 0, 1e-3), [0, 2*g1], atol=2e-3)
so_par, so_perp = six_state_g(delta_so, 2), six_state_g(delta_so, 0)
assert so_perp[0] < 1e-6 and abs(so_par[0] - 3 * g1) < 1e-6

# Example at full field
ideal_par = pair_g(D * axial, g1 * J[2])
ideal_perp = pair_g(D * axial, g1 * J[0])
full_perp = pair_g(D * axial, g1 * J[0], muB * B)
third_order_g = 3 * beta**3 / (8 * D**2 * muB * B)
assert abs(full_perp[0] / third_order_g - 1) < 5 * (beta / D)**2
theta_tilt = np.pi / 2 - np.radians(tilt_deg)
g_tilt = pair_g(D * axial, g1 * along(direction(theta_tilt), J))[0]
combined = [pair_g(h_eta, along(direction(theta_tilt, phi), moment_all),
                   muB * B)[0] for phi in np.linspace(0, 2*np.pi, 361)]
levels = np.linalg.eigvalsh(D * axial + beta * J[2])
weights = np.exp(-(levels - levels[0]) / (kB * T))
weights /= weights.sum()

print("INPUTS (rough = rough typical value)")
print(f"g1 (rough) = {g1:.1f}; g2 (rough) = {g2:.2f}")
print(f"acceptor deformation potential b' (rough) = {b_acc:.1f} eV")
print(f"C12/C11 (rough) = {c_ratio:.2f}")
print(f"spin-orbit splitting (rough) = {delta_so:.0f} meV")
print(f"distance to odd-parity level (rough) = {excited_spacing:.0f} meV")
print(f"in-plane strain = {100*eps_par:.3f} %")
print(f"field B = {B:.1f} T; temperature T = {T:.1f} K")
print("STRAIN AND FIELD ENERGIES")
print(f"out-of-plane strain = {100*eps_zz:.4f} %")
print(f"D = {D:.4f} meV; doublet gap 2|D| = {2*abs(D):.4f} meV")
print(f"muB B = {muB*B:.5f} meV; beta = {beta:.5f} meV")
print(f"beta/(2|D|) = {beta/(2*abs(D)):.4f}")
print("IDEAL SMALL-FIELD g-FACTORS (diagonalization)")
for name, i in (("3/2", 0), ("1/2", 1)):
    print(f"{name} doublet: g_par = {ideal_par[i]:.4f}, "
          f"g_perp = {ideal_perp[i]:.4f}")
    print(f"  frequencies at B: par {ideal_par[i]*muB*B/h_meV_GHz:.2f}"
          f" GHz, perp {ideal_perp[i]*muB*B/h_meV_GHz:.2f} GHz")
print("ANGLE FROM [001] (deg), g of 3/2, g of 1/2")
for deg in (0, 30, 60, 90):
    pair = pair_g(D * axial, g1 * along(direction(np.radians(deg)), J))
    print(f"{deg:3d}  {pair[0]:.4f}  {pair[1]:.4f}")
print("TRANSVERSE FIELD AT FULL B")
print(f"3/2 splitting, diagonalized = {full_perp[0]*muB*B*1e6:.2f} neV")
print(f"3/2 splitting, cubic law = {third_order_g*muB*B*1e6:.2f} neV")
print(f"3/2 apparent g_perp = {full_perp[0]:.6f}")
print(f"1/2 apparent g_perp = {full_perp[1]:.6f}")
print(f"3/2 common shift 3 beta^2/(8D) = {3*beta**2/(8*D)*1e3:.4f} ueV")
print("NEGLECTED EFFECTS")
print(f"cubic Zeeman: 3/2 g_par = {par[0]:.4f}, g_perp = {perp[0]:.4f}")
print(f"cubic Zeeman: 1/2 g_par = {par[1]:.4f}, g_perp = {perp[1]:.4f}")
print(f"strain imbalance eta = {eta:.2f}: 3/2 g along x, y = "
      f"{g_eta[0]:.4f}, {g_eta[1]:.4f}")
print(f"first-order imbalance formula = {1.5*g1*eta:.4f}")
print(f"field tilt {tilt_deg:.1f} deg: 3/2 g = {g_tilt:.4f}")
print(f"combined 3/2 g over azimuth: min {min(combined):.4f}, "
      f"max {max(combined):.4f}")
print(f"split-off model: 3/2 g_par = {so_par[0]:.4f}, "
      f"g_perp = {so_perp[0]:.4f}")
print(f"split-off model: 1/2 g_par = {so_par[1]:.4f}, "
      f"g_perp = {so_perp[1]:.4f}")
print(f"|D|/distance to odd-parity level = {abs(D)/excited_spacing:.4f}")
print(f"thermal energy kB T = {kB*T:.4f} meV")
print(f"upper-doublet population, B along [001] = "
      f"{weights[2:].sum():.3e}")
print(f"population difference in 3/2 doublet = "
      f"{weights[0]-weights[1]:.4f}")
print("OK")
```

Printed output:

```
INPUTS (rough = rough typical value)
g1 (rough) = 1.1; g2 (rough) = 0.03
acceptor deformation potential b' (rough) = -1.4 eV
C12/C11 (rough) = 0.39
spin-orbit splitting (rough) = 44 meV
distance to odd-parity level (rough) = 30 meV
in-plane strain = -0.050 %
field B = 1.0 T; temperature T = 4.0 K
STRAIN AND FIELD ENERGIES
out-of-plane strain = 0.0390 %
D = -1.2460 meV; doublet gap 2|D| = 2.4920 meV
muB B = 0.05788 meV; beta = 0.06367 meV
beta/(2|D|) = 0.0256
IDEAL SMALL-FIELD g-FACTORS (diagonalization)
3/2 doublet: g_par = 3.3000, g_perp = 0.0000
  frequencies at B: par 46.19 GHz, perp 0.00 GHz
1/2 doublet: g_par = 1.1000, g_perp = 2.2000
  frequencies at B: par 15.40 GHz, perp 30.79 GHz
ANGLE FROM [001] (deg), g of 3/2, g of 1/2
  0  3.3000  1.1000
 30  2.8579  1.4552
 60  1.6500  1.9831
 90  0.0000  2.2000
TRANSVERSE FIELD AT FULL B
3/2 splitting, diagonalized = 62.30 neV
3/2 splitting, cubic law = 62.35 neV
3/2 apparent g_perp = 0.001076
1/2 apparent g_perp = 2.198924
3/2 common shift 3 beta^2/(8D) = -1.2201 ueV
NEGLECTED EFFECTS
cubic Zeeman: 3/2 g_par = 3.5025, g_perp = 0.0450
cubic Zeeman: 1/2 g_par = 1.1075, g_perp = 2.3500
strain imbalance eta = 0.02: 3/2 g along x, y = 0.0332, 0.0328
first-order imbalance formula = 0.0330
field tilt 1.0 deg: 3/2 g = 0.0576
combined 3/2 g over azimuth: min 0.0622, max 0.1014
split-off model: 3/2 g_par = 3.3000, g_perp = 0.0000
split-off model: 1/2 g_par = 0.9939, g_perp = 2.1437
|D|/distance to odd-parity level = 0.0415
thermal energy kB T = 0.3447 meV
upper-doublet population, B along [001] = 7.003e-04
population difference in 3/2 doublet = 0.2700
OK
```
